Origin of the k-linear Γ8 term in zincblende valence bands

**The argument under review**

The manuscript considers the valence-band maximum of a zincblende crystal, the fourfold level Γ8, whose energies contain a term linear in the wave vector k. Its argument runs as follows. Spin-orbit coupling acts on the periodic part of a Bloch function through an operator that itself contains k. This operator is linear in k, and crystal symmetry allows it a matrix element inside the valence level. Therefore its expectation value is the linear term. A closing remark offers a second explanation: the term comes mainly from coupling to the d core states of the cation, through k·p and spin-orbit coupling together.

The first explanation mistakes a symmetry permission for a non-zero value. The second names a mechanism that exists, but "mainly" is a quantitative statement and needs a calculation. I take the two in turn.

**What has to be explained**

With a local crystal potential V, and without scalar-relativistic corrections, the Hamiltonian is

H = p²/2m + V + (ħ/4m²c²) σ·(∇V×p).

Acting on exp(ik·r)u(r), the momentum p becomes p + ħk acting on u. Two terms linear in k appear:

ħk·p/m and H_k = (ħ²/4m²c²) σ·(∇V×k).

The second is the manuscript's operator. I write H0 = p²/2m + V and H_so for the spin-orbit term at k = 0. Without spin the valence maximum is the threefold level Γ15v, with real partner functions X, Y, Z. Spin-orbit coupling splits it into Γ8 (J = 3/2) and Γ7 (J = 1/2).

Inside Γ8, time reversal requires the factor multiplying k to be odd in J. The odd operators of a J = 3/2 level have rank 1 or 3. In the tetrahedral group, rank 1 transforms as an axial vector and rank 3 contains the representation of the polar vector k once. One constant is therefore enough:

H = C_k (k_x O_x + k_y O_y + k_z O_z), O_z = (2/√3){J_z, J_x² − J_y²},

with cyclic permutations for O_x and O_y, and {A,B} = (AB+BA)/2. Since J_x² − J_y² = (J₊² + J₋²)/2, its element between m = 3/2 and m = −1/2 is √3. The anticommutator multiplies this by the mean of the two m values, 1/2, so

⟨3/2|O_z|−1/2⟩ = (2/√3)(1/2)√3 = 1.

In the same way ⟨1/2|O_z|−3/2⟩ = −1. The question is what determines C_k.

**Why the k-dependent operator gives nothing at first order**

Symmetry does allow an element such as ⟨X|∂V/∂z|Y⟩: the product xyz is invariant in the tetrahedral group. The manuscript stops here. But V is also the potential that produced X and Y. Because p commutes with p²/2m,

[p, H0] = [p, V] = −iħ∇V, hence ∇V = (i/ħ)[p, H0].

Take the element between two eigenfunctions of H0 at k = 0. They are periodic, so H0 may act to the left without boundary terms:

⟨a|∇V|b⟩ = (i/ħ)(E_b − E_a)⟨a|p|b⟩.

Inside a degenerate level E_a = E_b, and the element is zero. Physically, the mean force in a stationary state vanishes, and for a degenerate level this holds for the whole matrix of the force.

A plane-wave diagonalization of a model zincblende potential shows that symmetry is not the cause. In its valence triplet the largest element of ∂V/∂z was 4×10⁻¹⁵ in the model's units, which is rounding error. The gradient of one part of the potential alone, the part odd under inversion through the bond centre, has the same symmetry but is not the full force. Its matrix in the triplet is not zero: the largest eigenvalue is 0.167. Single elements depend on the choice of partners; the largest was 0.147 for those returned by the diagonalization.

The result has conditions. It holds at first order in spin-orbit coupling. Once H_so has mixed other levels into the valence states, H_k can have an expectation value, but one of second order in 1/c². The result also needs a local V. With a nonlocal pseudopotential or nonlocal exchange, [p, H0] contains a further commutator, and the gradient of the local part need not average to zero.

**The mixed term**

The other operator, ħk·p/m, has no elements inside Γ15v either. For real functions, integration by parts gives ⟨X|∂_z|Y⟩ = −⟨Y|∂_z|X⟩. The mirror plane exchanging x and y gives ⟨X|∂_z|Y⟩ = +⟨Y|∂_z|X⟩. Both hold only if the element is zero. Diagonal elements vanish by the antisymmetry, and those between Z and X or Y vanish by the twofold rotation about z.

What remains at first order in both k and spin-orbit coupling is the cross term of second-order perturbation theory,

H1 = Σ_n [⟨v|ħk·p/m|n⟩⟨n|H_so|v'⟩ + ⟨v|H_so|n⟩⟨n|ħk·p/m|v'⟩]/(E_v − E_n),

where n runs over all levels outside Γ15v.

I now use atomic units, with g = α²/4 and α the fine-structure constant. Then H_so = g σ·(∇V×p) with p = −i∇, and

⟨a|H_so|b⟩ = −ig Σ ε_ijk σ_i ∫ a (∂_jV)(∂_k b).

Integrating by parts moves ∂_j from V onto a and ∂_k b. The term with ∂_j∂_k b is symmetric in j and k and drops out against ε_ijk. The sign changes once, so

⟨a|H_so|b⟩ = ig Σ_i σ_i W_i,ab, W_i,ab = Σ_jk ε_ijk ∫ V (∂_j a)(∂_k b).

W is real and antisymmetric in a and b, like D_ab = ⟨a|∂_z|b⟩. For k along z, the first product in H1 contains (−ik D)(ig σ_iW_i) = kg D W_i σ_i. With

M_i,vv' = Σ_n D_vn W_i,nv'/(E_v − E_n),

the second product gives the transpose, and

H1 = kg Σ_i (M_i + M_iᵀ) σ_i.

**Which intermediate levels count**

From Γ15v, k·p reaches levels of symmetry Γ1, Γ12, Γ15 and Γ25. Here Γ12 is the twofold level and Γ25 the threefold level that transforms as an axial vector. Spin-orbit coupling reaches Γ2, Γ12, Γ15 and Γ25. The common ones are Γ12, Γ15 and Γ25.

The Γ15 levels, among them the p-like conduction level, drop out. Let X', Y', Z' be the partners of such a level. Symmetry fixes ⟨v|∂_z|n⟩ = qS, where S has the value 1 between X and Y' and between Y and X', and is zero otherwise. By antisymmetry ⟨n|∂_z|v⟩ = −qS. Symmetry also fixes the spin-orbit element as −gw L·σ, with L the angular momentum matrices for L = 1 and w a constant. For J = 3/2,

L·σ = J(J+1) − L(L+1) − 3/4 = 15/4 − 2 − 3/4 = 1.

Inside Γ8 the spin-orbit element is thus the number −gw, and the two products cancel:

(−ikqS)(−gw) + (−gw)(+ikqS) = 0.

A model containing p-like valence and conduction levels alone therefore has no linear term at this order.

For a Γ12 level take the partners u, like 3z² − r², and t, like x² − y². The mirror exchanging x and y leaves Z, ∂_z and u unchanged but reverses t, so

⟨Z|∂_z|u⟩ = d, ⟨Z|∂_z|t⟩ = 0.

The twofold rotations remove the elements of ∂_z from X or Y to either partner. They also leave W_i between u and X_j zero unless i = j. Since W is an axial vector, the mirror turns W_x into −W_y and W_z into −W_z. Hence

⟨u|W_x|X⟩ = β, ⟨u|W_y|Y⟩ = −β, ⟨u|W_z|Z⟩ = 0.

With c = g dβ/(E_v − E_n), the effective operator is

H1 = kc[(|Z⟩⟨X| + |X⟩⟨Z|)σ_x − (|Z⟩⟨Y| + |Y⟩⟨Z|)σ_y].

Its element between m = 3/2 and m = −1/2 gives C_k, because O_z has the value 1 there. The states are

|3/2⟩ = −(X + iY)↑/√2, |−1/2⟩ = [(X − iY)↑ + 2Z↓]/√6.

H1 connects X and Y with Z only, so the part 2Z↓/√6 alone contributes. With ⟨↑|σ_x|↓⟩ = 1 and ⟨↑|σ_y|↓⟩ = −i, the element from Z↓ to X↑ is kc and that to Y↑ is +ikc. The bra of |3/2⟩ contains ⟨X| − i⟨Y|, which gives kc − i(ikc) = 2kc. Therefore

C_k k = −(1/√2)(2/√6)(2kc) = −(2/√3)kc,

and, summed over all Γ12 levels,

C_k = −(2/√3) g Σ_n d_n β_n/(E_v − E_n).

Γ25 levels add a separate term, which I evaluate numerically below.

This formula shows how a cation d core can enter. In tetrahedral surroundings a d shell splits into a threefold part of Γ15 symmetry and a twofold part of Γ12 symmetry. As an intermediate level, the twofold part contributes. Near a nucleus V is nearly spherical and H_so conserves orbital angular momentum. A d-like Γ12 state is then coupled to the d part of the valence function, which is present because the valence state is not purely p-like around the cation.

The formula does not single out the core. Empty Γ12 levels enter the same sum, with the opposite sign of E_v − E_n. In the diamond structure, where both atoms are equal, every product vanishes: k·p connects states of opposite parity, and H_so connects states of equal parity.

**What the linear term does to the bands**

Along [001] the eigenvalues of O_z are ±1, each double, so the linear energies are ±C_k k. The usual quadratic term adds +Bk² to the states m = ±3/2 and −Bk² to m = ±1/2. O_z connects one group with the other, so apart from a common shift

E = ±√(C_k²k² + B²k⁴).

The linear law needs k much smaller than |C_k/B|.

Along [111] the operator is O_n = (O_x + O_y + O_z)/√3, and m now refers to that axis. Rotation by 120° multiplies both m = ±3/2 states by −1, but gives m = 1/2 and m = −1/2 different phases. O_n can therefore couple the heavy-hole states m = ±3/2 with each other, and no other pair. Its diagonal elements vanish: a mirror plane containing the axis makes them equal for m and −m, while time reversal makes them opposite. The trace of O_n² is 4, because each O_i² has trace 4 and the cross terms vanish by the twofold rotations. The heavy-hole eigenvalues ±μ then obey 2μ² = 4, so μ = √2. The heavy-hole pair splits by

ΔE = 2√2 |C_k| k,

and the light-hole pair has no linear splitting.

**Is the cation d core the main source? GaAs**

I evaluated the sum over states for GaAs with lattice constant 5.65 Å and all electrons included. The potential was built from superposed free-atom densities in the local density approximation and was not iterated in the crystal. The states were expanded in 188 Gaussian functions up to f type, with integrals on a grid of 31,944 points. Ga is at the origin and As at a(1,1,1)/4, which fixes the sign of C_k.

At this level the Γ8–Γ7 splitting is 0.35 eV. The twofold Ga 3d level lies 14.2 eV below the valence maximum, and the As 3d level 36.3 eV below. The contributions to C_k, in meV Å, are:

- Ga 3d core: −0.43
- As 3d core: +0.99
- empty Γ12 levels: +4.83
- Γ25 levels: −0.002
- other Γ15 levels: 0.000

Their sum is −0.43 + 0.99 + 4.83 = 5.39 meV Å. The Ga 3d channel is −0.43/5.39 = −0.08 of the total: small, and of the opposite sign. The deeper As core contributes more than the Ga core, so the energy denominator alone does not rank the channels.

H_k itself gave −0.0016 meV Å. For exact eigenfunctions of H0 this would be zero; a remainder can come from the finite basis and from the integration grid. Diagonalizing the complete spinor matrix in the same basis, with spin-orbit coupling at full strength, gave |C_k| = 5.38 meV Å. Higher orders in the coupling are thus unimportant here. At k = 0.01 Å⁻¹ along [111] the linear heavy-hole splitting is

2√2 × 5.38 meV Å × 0.01 Å⁻¹ = 0.15 meV.

These figures must not be read as a prediction for GaAs, because the basis is not converged for this quantity. The Γ25 value is especially uncertain: in this basis such levels are built only from f functions, with two exponents per atom. Without the f functions the total is 4.96 and the Ga 3d part −0.80 meV Å. Without the most extended d functions they are 2.03 and −0.77 meV Å. That second change lowers the total by (5.39 − 2.03)/5.39 = 62%. The full basis also represents only 94% of the squared norm of ∂Z/∂z, the function that k·p produces from the valence state. In all three bases the Ga 3d channel is smaller than the total and opposite in sign. This gives no support to the manuscript's "mainly", at least when the sum is divided by energy levels, but it does not settle the matter for a complete basis.

A second division of the same sum asks where the spin-orbit coupling acts. Smooth weights that add up to one divide the potential V in H_so into parts around Ga, around As and around the empty sites of the cell. The gradients of the weights cancel only in the sum, so the division is not unique. The part around Ga alone gives 5.77 meV Å, and the part around As alone −0.37 meV Å. The sum is 5.40, and the region around the empty sites of the cell supplies the remaining −0.01. In this calculation and with this division, then, nearly all of the net value comes from spin-orbit coupling around the cation, while the intermediate states that carry most of the result are empty levels and not the core.

The two findings are compatible. Near the Ga nucleus, H_so acts on the d-like part of any wave function, and empty Γ12 levels have such a part too. The empty levels are orthogonal to the core level, which is itself almost a pure 3d orbital, so their projection on that orbital is very small. Their shape is another matter. Within about one bohr of Ga, the d part of the combination of empty levels that enters C_k has almost exactly the radial form of the 3d orbital, with an amplitude larger than that of the core level in the same sum and of opposite sign. The overlap vanishes because the outer part cancels the inner one, while H_so acts almost only on the inner part. Divided by levels or by projection, this contribution does not belong to the d core; in an expansion in non-orthogonal atomic orbitals much of it could be assigned to the 3d orbital. Spin-orbit coupling located at the cation is therefore not the same thing as a contribution from the core level, and whether it is called an effect of the d core depends on the division chosen.

**What the manuscript can claim**

The attribution to H_k should be withdrawn for any local potential at first order in spin-orbit coupling. The mixed term should replace it, with the d core named as one of its channels. To claim that this channel dominates in a given material, the authors would have to state whether they divide the sum by energy levels or by orbitals. They would also have to show convergence with respect to d functions, and include self-consistency, scalar relativity and a reliable position of the d level.
